NONLINEAR SCREENING IN A STRONGLY COMPENSATED SEMICONDUCTOR

STUDENT: A counter-doped semiconductor region holds nearly as many acceptors as donors. The charges almost cancel, so the bands should be flat.

LECTURER: They cancel on average, but their positions are random. Let the donor and acceptor concentrations be ND and NA, with every impurity ionised, singly charged and placed independently and uniformly. Define

N = ND + NA, n = ND − NA > 0, n ≪ N.

N counts the charged impurities, and n is the mean concentration of electrons left over as carriers. Let e > 0 be the elementary charge, κ the relative permittivity and

K = e²/(4πκε0).

Two elementary charges a distance r apart then have an interaction energy of magnitude K/r. In Gaussian units K is e²/κ. Let u(r) be the conduction-band edge, which is the potential energy of an electron at rest, and μ the Fermi level. We drop the electrons' kinetic energy and take the temperature so low that they adopt the arrangement of least energy.

The claim is this. Fluctuations are neutralised only above a length that scales as N^(1/3)/n^(2/3). The potential amplitude, the depth of the Fermi level and the activation energy all scale as K N^(2/3)/n^(1/3). At full compensation, n = 0, the gap Eg sets the length, which scales as Eg²/(N K²).

STUDENT: What do you mean by activation energy?

LECTURER: The distance Ep − μ. The percolation level Ep is the lowest energy at which a classical electron can cross the whole sample. Electrons excited to it carry the Boltzmann weight exp(−(Ep − μ)/kBT).


FIRST DERIVATION: COUNTING CHARGES

LECTURER: Take a ball of radius R and volume v = 4πR³/3. The donor and acceptor numbers in it are independent Poisson variables with means ND v and NA v. The variance of each equals its mean, and the variances add even for a difference. The donor excess therefore has variance (ND + NA)v = Nv. Dividing the standard deviation by v gives the typical fluctuation of the fixed charge density, in units of e:

√(Nv)/v = √(N/v) = √(3N/(4πR³)).

STUDENT: Then electrons move in and cancel it. That is what screening does.

LECTURER: Look at a ball rich in acceptors. Its fixed charge density is n + δ, with δ negative. If δ < −n, the fixed charge is negative, and an electron could only add to it. The best the electrons can do is to leave, and the ball stays charged. A typical fluctuation can be neutralised only if

√(N/v) ≤ n, or v ≥ N/n².

With equality v = 4πRs³/3, so

Rs = (3/(4π))^(1/3) N^(1/3)/n^(2/3).

STUDENT: Why call that nonlinear?

LECTURER: Linear screening presumes that the carrier density changes by much less than its mean. Here the change needed at Rs is n itself.

STUDENT: You still owe me the potential.

LECTURER: Sum it at the centre of a ball. A shell between r and r + dr holds on average N·4πr² dr impurities, each contributing +K/r or −K/r. For independent positions the variance is the sum of the squared contributions:

γ² = ∫₀^R N (K/r)² 4πr² dr = 4πN K² R, so γ(R) = K√(4πNR).

The amplitude γ grows with R, so the largest fluctuations that remain unneutralised set it. Inserting Rs gives

γ = (4π)^(1/3) 3^(1/6) K N^(2/3)/n^(1/3).

STUDENT: You left out the field of the electrons themselves.

LECTURER: On average a ball of radius Rs holds n·(N/n²) = N/n electrons. Its typical donor excess is √(N·N/n²) = N/n as well. Electrons spread over the scale Rs thus bring a charge of the same size as the one I counted. This can alter the numerical coefficient but not the powers of N and n.

STUDENT: And the Fermi level?

LECTURER: Donor-rich balls of size Rs are wells of typical depth γ, and the electrons settle there. This route places μ one amplitude γ below the mean band edge and takes Ep to lie at that mean edge. The Fermi-level depth and the activation energy are then both γ.

STUDENT: At n = 0 your Rs is infinite, and so is γ. That cannot be right.

LECTURER: The gap intervenes. For ND = NA, exchanging donors and acceptors leaves the statistics unchanged. We take equivalent bands, so μ lies midway between the mean band edges. As R grows, the fluctuations reach Eg/2. The conduction edge then dips to μ in some places and the valence edge rises to μ in others. Electrons and holes appear there and neutralise larger fluctuations. Setting γ(R) = Eg/2 gives

Rg = Eg²/(16πN K²).

In Gaussian units this is Eg²κ²/(16πN e⁴).

STUDENT: Put numbers in.

LECTURER: Take a model counter-doped region, large compared with both lengths. Its assumed parameters are κ = 12, Eg = 1.0 eV, N = 10¹⁹ cm⁻³ and n = 10¹⁷ cm⁻³. Then Rs = 62.0 nm and γ = 0.335 eV. At full compensation with the same N, the length would be Rg = 138 nm.

STUDENT: Suppose I compensate more closely. When does the gap take over?

LECTURER: When γ reaches Eg/2, which is when Rs = Rg. That gives n = √(3N/(4πRg³)), or 3.01 × 10¹⁶ cm⁻³ in this model. Below it, the gap criterion is met before the leftover electrons can screen. Above it, reducing n by a factor of 8 at fixed N multiplies Rs by 4 and γ by 2, provided the final n is still above it.


SECOND DERIVATION: RESCALING THE ELECTROSTATIC PROBLEM

STUDENT: That argument rests on a typical ball and on a criterion you chose. I want the powers without either.

LECTURER: Then write down the whole problem and remove its parameters. Let the fixed charge density, in units of e, be n + ξ(r), where ξ is Gaussian white noise:

⟨ξ⟩ = 0, ⟨ξ(r)ξ(r′)⟩ = N δ(r − r′).

Let ν(r) ≥ 0 be the electron density, with mean n. Because u is −e times the electrostatic potential, Poisson's equation reads

∇²u = 4πK[n + ξ − ν].

Least energy adds two conditions: u = μ wherever ν > 0, and u ≥ μ wherever ν = 0. Otherwise moving an electron would lower the energy. We leave out holes for now, which presumes a gap wide enough to keep the valence edge below μ.

STUDENT: A nonlinear, random problem with an inequality in it. You cannot solve that.

LECTURER: The scaling does not require a solution. Set

r = Lx, ν = nf, u = μ + E0 w, ξ = √(N/L³) η.

Since δ(Lx) = δ(x)/L³ in three dimensions, η is white noise of unit strength. Poisson's equation becomes

∇ₓ²w = (4πK L²/E0)[n(1 − f) + √(N/L³) η].

Choose L so that both terms in the bracket carry the same factor, √(N/L³) = n. Then choose E0 = K n L². This gives

L = N^(1/3)/n^(2/3), E0 = K N^(2/3)/n^(1/3),

and what remains is

∇ₓ²w = 4π[1 − f + η], f ≥ 0 with mean 1,
w = 0 where f > 0, w ≥ 0 where f = 0.

No N, n or K is left. The standard deviation of w, its mean and its percolation level are therefore pure numbers. Multiplied by E0, they are the potential amplitude, the height of the mean band edge above μ and the activation energy. Any correlation length is a pure number times L.

STUDENT: White noise has no grains, but impurities do.

LECTURER: A volume L³ holds N L³ = (N/n)² impurities, a number that grows without limit as n/N tends to zero. The shell integral also shows that charges within N^(−1/3) of a point supply a variance proportional to that distance. Compared with the variance from within L, their share is N^(−1/3)/L = (n/N)^(2/3), which tends to zero in the same limit.

STUDENT: Show me one case in which the inequality is actually solved.

LECTURER: Replace the noise by a plane wave, so that the fixed density is n + A cos(qx) with A > 0. If A ≤ n, the choice ν = n + A cos(qx) is nowhere negative. It cancels the fixed charge everywhere, and the band is flat.

If A > n, the electrons vacate a slab around each minimum of the fixed density. Let s be q times the distance from the slab's centre, and let the slab end at s = δ. Inside it the charge density is n − A cos s. The slope of u vanishes at the edge, where the flat part begins, and at the centre by symmetry. Half a slab is therefore neutral:

∫₀^δ (n − A cos s) ds = 0, so sin δ/δ = n/A.

Since sin δ/δ falls from 1 to 0 between δ = 0 and δ = π, there is one root there. On that interval δ cos δ < sin δ, so the fixed density is positive at s = δ and stays positive up to s = π. The electrons can match it there. Inside the slab the density changes sign once, from negative at the centre to positive at the edge, so u falls steadily from the centre to μ. Both conditions hold.

Integrating Poisson's equation twice gives the barrier for motion along x:

ΔE = (4πK/q²) ∫₀^δ s(n − A cos s) ds
   = (4πK/q²)[A(1 − cos δ) − nδ²/2].

STUDENT: Where is N in that?

LECTURER: Give the wave the fluctuation density that belongs to the length 1/q, namely A = √(Nq³). The threshold A = n then falls at 1/q = N^(1/3)/n^(2/3) = L. Shorter waves leave empty slabs, and longer ones are flattened. For A = 2n the root is δ = 1.90, and the barrier is ΔE = 4.20 E0. That coefficient belongs to this wave, not to the random problem, but the energy unit is the same.

STUDENT: Now do full compensation this way.

LECTURER: Put n = 0 and admit holes of density p(r) ≥ 0, with the same mean as the electrons. The valence edge is u − Eg, so the conditions become

μ ≤ u ≤ μ + Eg,

with electrons only where u = μ and holes only where u = μ + Eg. Poisson's equation is ∇²u = 4πK[ξ − ν + p]. Measure u − μ in units of Eg, lengths in units of Lg and all densities in units of √(N/Lg³). The prefactor becomes 4πK√(N Lg)/Eg. It reduces to 4π if

Lg = Eg²/(N K²).

Again no parameter is left. The screening length is a pure number times Lg, and the activation energy is a pure number times Eg. That second number cannot exceed 1, because u nowhere exceeds μ + Eg.

STUDENT: Your first route gave Rg = Lg/(16π). Which is right?

LECTURER: They agree on the powers. The factor 1/(16π) comes from requiring a standard deviation of Eg/2 at the centre of a ball. The second route leaves the factor open until the reduced problem is solved.


WHAT EACH ROUTE ASSUMES

STUDENT: Then separate the premises for me.

LECTURER: Both routes share these:
– impurities that are singly charged, fully ionised and placed without correlation;
– a uniform dielectric in three dimensions, larger than the screening length in every direction;
– electrons and holes without kinetic energy, in their arrangement of least energy;
– n ≪ N, with n = 0 for the gap-limited result.

The counting route adds these:
– one standard deviation in a ball stands for the whole distribution of fluctuations;
– neutralisation sets in sharply at Rs or Rg, and larger scales contribute nothing to the potential;
– the electrons spread over the scale Rs;
– μ lies one amplitude below the mean conduction edge, and Ep lies at that edge;
– for n > 0, γ stays below Eg/2.

The rescaling route drops that list and adds these:
– Gaussian white noise replaces the discrete impurities;
– the reduced problem has finite statistics in an infinite sample;
– the regions holding carriers do not connect across the sample, since otherwise the activation energy would be zero;
– for n > 0, the valence edge stays below μ.

STUDENT: So the first route gives me a coefficient that depends on its criterion, and the second gives me the powers without that criterion.

LECTURER: Yes. And in the second route the amplitude, the Fermi-level depth and the activation energy share one scale because the reduced problem contains no other.